**Conversions among S, gf and A for electric-dipole lines**

The program tests A = 2.026e18 S/(g_u λ³) = 6.670e15 gf/(g_u λ²), with the vacuum wavelength λ in angstrom, the line strength S in e²a₀² and the spontaneous rate A in s⁻¹. Here g_u is the number of upper states, and gf is the number of lower states times the absorption oscillator strength. For hydrogen 2p→1s, the dipole matrix elements come from a finite-difference diagonalization and angular quadrature, and the decay rate from an explicit sum over the modes of a large box. The program asserts that this rate agrees with both conversion formulas for each of the three orbital substates; the output shows 6.2684e8 s⁻¹ from the mode sum and 6.2683e8 s⁻¹ from the formulas. It also asserts that the first line of an isotropic harmonic oscillator has f = 1 and that its quantum decay rate equals the classical energy-loss rate obtained from the radiated flux. Explicitly coupled states confirm that the j = 1/2 and j = 3/2 levels share S in the ratio 1:2 and have equal A at a common wavelength. The assertions hold within stated relative tolerances, which for the hydrogen rates are 2e-4 with the full constants and up to 4.5e-4 with the rounded ones.

## Program and output

```python
"""
Result under test, for an electric-dipole line of vacuum wavelength lam:
    A  = 16 pi^3 S / (3 eps0 h lam^3 g_u)
    gf = 8 pi^2 m c S / (3 h e^2 lam)
    A  = 2 pi e^2 gf / (eps0 m c lam^2 g_u)
and, with lam in angstrom, S in e^2 a0^2 and A in 1/s,
    A = 2.026e18 S/(g_u lam^3) = 6.670e15 gf/(g_u lam^2).
S: line strength, |dipole matrix element|^2 summed over all states of both
levels; f: absorption oscillator strength; gf = g_l f; g_u, g_l: numbers of
upper and lower states; A: spontaneous decay rate of one upper state.
Example: hydrogen 2p -> 1s, nonrelativistic, fixed nucleus, spin counted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

pi = np.pi
e, m, c = const.e, const.m_e, const.c
h, hbar, eps0, mu0 = const.h, const.hbar, const.epsilon_0, const.mu_0
a0 = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
angstrom = const.angstrom
strength_unit = (e * a0) ** 2


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


# Conversion constants in SI and in practical units
K_S = 16 * pi**3 / (3 * eps0 * h)
K_gf = 2 * pi * e**2 / (eps0 * m * c)
K_Sgf = 8 * pi**2 * m * c / (3 * h * e**2)
C_S = K_S * strength_unit / angstrom**3
C_gf = K_gf / angstrom**2
C_Sgf = K_Sgf * strength_unit / angstrom

# Hydrogen radial functions from a finite-difference Hamiltonian (atomic units)
step = 0.005
r = step * np.arange(1, 12001)


def lowest_radial_state(l):
    diagonal = 1 / step**2 + l * (l + 1) / (2 * r**2) - 1 / r
    off_diagonal = np.full(len(r) - 1, -0.5 / step**2)
    energy, vector = eigh_tridiagonal(diagonal, off_diagonal,
                                      select="i", select_range=(0, 0))
    return energy[0], vector[:, 0]


E_1s, u_1s = lowest_radial_state(0)
E_2p, u_2p = lowest_radial_state(1)
radial_numeric = abs(np.sum(u_1s * r * u_2p))
radial_exact = 24 * (2 / 3) ** 5 / np.sqrt(6)
assert close(E_2p - E_1s, 3 / 8, 1e-4)
assert close(radial_numeric, radial_exact, 1e-4)
assert close(radial_exact**2, 2**15 / 3**9, 1e-12)

# Angular integrals of the unit vector between Y00 and Y1m, by quadrature
nodes, weights = np.polynomial.legendre.leggauss(8)
phi = 2 * pi * np.arange(16) / 16
cos_t, ph = np.meshgrid(nodes, phi, indexing="ij")
sin_t = np.sqrt(1 - cos_t**2)
solid_angle = weights[:, None] * np.full_like(cos_t, 2 * pi / 16)
unit_vector = np.array([sin_t * np.cos(ph), sin_t * np.sin(ph), cos_t])
Y00 = 1 / np.sqrt(4 * pi)
Y1 = {0: np.sqrt(3 / (4 * pi)) * cos_t,
      1: -np.sqrt(3 / (8 * pi)) * sin_t * np.exp(1j * ph),
      -1: np.sqrt(3 / (8 * pi)) * sin_t * np.exp(-1j * ph)}
dipole = {k: -radial_numeric * np.sum(unit_vector * Y00 * Y1[k] * solid_angle,
                                      axis=(1, 2)) for k in (-1, 0, 1)}
S_numeric = 2 * sum(np.sum(abs(d) ** 2) for d in dipole.values())

# Worked example from the closed radial integral
g_u, g_l = 6, 2
S = 2 * radial_exact**2
assert close(S_numeric, S, 2e-4)
transition_energy = 3 * hartree / 8
omega = transition_energy / hbar
lam = h * c / transition_energy
lam_A = lam / angstrom
f = 2 * m * omega * S * strength_unit / (3 * hbar * e**2 * g_l)
gf = g_l * f
A_from_S = C_S * S / (g_u * lam_A**3)
A_from_gf = C_gf * gf / (g_u * lam_A**2)
assert close(C_Sgf * S / lam_A, gf, 1e-10)
assert close(A_from_S, A_from_gf, 1e-10)

# Golden rule as an explicit sum over the modes of a periodic cubic box.
# The energy delta function is a Gaussian; its width error is proportional to
# width^2 and is removed by extrapolation from two widths.
box_in_wavelengths = 60
axis = np.arange(-67, 68)
grid = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1)
length = np.sqrt(np.sum(grid**2, axis=0))
keep = abs(length - box_in_wavelengths) < 7
modes, length = grid[:, keep], length[keep]


def decay_rate_by_mode_sum(d_SI):
    box = box_in_wavelengths * lam
    spacing = 2 * pi * c / box
    transverse = np.sum(abs(d_SI)**2) - abs(d_SI @ modes)**2 / length**2
    coupling2 = hbar * spacing * length * transverse / (2 * eps0 * box**3)
    widths, rates = (0.7, 1.0), []
    for w in widths:
        delta = np.exp(-(length - box_in_wavelengths)**2 / (2 * w**2))
        delta = delta / (w * np.sqrt(2 * pi) * spacing)
        rates.append(2 * pi / hbar**2 * np.sum(coupling2 * delta))
    w1, w2 = widths[0]**2, widths[1]**2
    return (rates[0] * w2 - rates[1] * w1) / (w2 - w1)


A_modes = {k: decay_rate_by_mode_sum(e * a0 * d) for k, d in dipole.items()}
for rate in A_modes.values():
    assert close(rate, A_from_S, 2e-4)
    assert close(rate, A_from_gf, 2e-4)
    # rounded constants: allow half a unit in their last digit as well
    assert close(rate, 2.026e18 * S / (g_u * lam_A**3), 4.5e-4)
    assert close(rate, 6.670e15 * gf / (g_u * lam_A**2), 3e-4)
assert f"{C_S:.3e}" == "2.026e+18"
assert f"{C_gf:.3e}" == "6.670e+15"

# Isotropic harmonic oscillator: f of the first line from diagonalization
dx = 0.01
x = dx * np.arange(-800, 801)
E_ho, v_ho = eigh_tridiagonal(1 / dx**2 + x**2 / 2,
                              np.full(len(x) - 1, -0.5 / dx**2),
                              select="i", select_range=(0, 1))
x01_squared = np.sum(v_ho[:, 0] * x * v_ho[:, 1])**2
f_oscillator = 2 * (E_ho[1] - E_ho[0]) * (3 * x01_squared) / 3
assert close(f_oscillator, 1, 1e-4)

# Classical loss rate from the far-field energy flux, at the same frequency
amplitude = a0
dipole_acceleration = e * omega**2 * amplitude
flux_integral = quad(lambda t: 2 * pi * np.sin(t)**3, 0, pi)[0]
power = mu0 * dipole_acceleration**2 / (32 * pi**2 * c) * flux_integral
classical_rate = power / (m * omega**2 * amplitude**2 / 2)
A_oscillator = C_gf * f_oscillator / (3 * lam_A**2)
assert close(A_oscillator, classical_rate, 2e-4)
assert close(classical_rate, e**2 * omega**2 / (6 * pi * eps0 * m * c**3), 1e-8)

# Fine-structure levels built from explicitly coupled states
half = Rational(1, 2)
fine = {}
for j in (half, 3 * half):
    per_state = []
    for k in range(int(2 * j) + 1):
        mj = -j + k
        total = 0.0
        for ms in (-half, half):
            ml = int(mj - ms)
            if abs(ml) <= 1:
                cg = float(clebsch_gordan(1, half, j, ml, ms, mj))
                total += cg**2 * np.sum(abs(dipole[ml])**2)
        per_state.append(total)
    assert np.ptp(per_state) < 1e-10
    g_j = len(per_state)
    S_j = sum(per_state)
    fine[g_j] = (S_j, C_Sgf * S_j / lam_A, C_S * S_j / (g_j * lam_A**3))
assert close(fine[4][0], 2 * fine[2][0], 1e-8)
assert close(fine[2][0] + fine[4][0], S, 2e-4)
assert close(fine[2][2], A_from_S, 2e-4)
assert close(fine[4][2], A_from_S, 2e-4)

print("CONSTANTS")
print(f"e = {e:.9e} C")
print(f"m = {m:.7e} kg")
print(f"c = {c:.0f} m/s")
print(f"h = {h:.8e} J s")
print(f"eps0 = {eps0:.7e} F/m")
print(f"a0 = {a0:.7e} m")
print(f"e^2 a0^2 = {strength_unit:.5e} C^2 m^2")
print(f"16 pi^3/(3 eps0 h) = {K_S:.5e} m s^-1 C^-2")
print(f"2 pi e^2/(eps0 m c) = {K_gf:.5e} m^2 s^-1")
print(f"8 pi^2 m c/(3 h e^2) = {K_Sgf:.5e} m^-1 C^-2")
print("PRACTICAL UNITS: lam in angstrom, S in e^2 a0^2, A in 1/s")
print(f"A g_u lam^3 / S = {C_S:.5e}")
print(f"A g_u lam^2 / gf = {C_gf:.5e}")
print(f"gf lam / S = {C_Sgf:.3f}")
print(f"S / (g_u lam^3 A) = {1 / C_S:.5e}")
print(f"gf / (g_u lam^2 A) = {1 / C_gf:.5e}")
print(f"S / (lam gf) = {1 / C_Sgf:.5e}")
print("HYDROGEN 2p -> 1s")
print(f"g_u = {g_u}, g_l = {g_l}")
print(f"radial integral, closed form = {radial_exact:.5f} a0")
print(f"radial integral, diagonalization = {radial_numeric:.5f} a0")
print(f"radial integral squared = {radial_exact**2:.5f} a0^2")
print(f"S = {S:.5f} e^2 a0^2")
print(f"S in SI = {S * strength_unit:.4e} C^2 m^2")
print(f"transition energy = {transition_energy:.5e} J")
print(f"omega = {omega:.5e} rad/s")
print(f"vacuum wavelength = {lam_A:.3f} angstrom")
print(f"gf = {gf:.5f}")
print(f"f = {f:.5f}")
print(f"A from S = {A_from_S:.4e} 1/s")
print(f"A from gf = {A_from_gf:.4e} 1/s")
for k in (-1, 0, 1):
    print(f"A by mode sum, upper m = {k:+d}: {A_modes[k]:.4e} 1/s")
print(f"lifetime = {1e9 / A_from_S:.4f} ns")
print("FINE-STRUCTURE LEVELS, common wavelength")
for g_j, label in ((2, "1/2"), (4, "3/2")):
    S_j, gf_j, A_j = fine[g_j]
    print(f"j = {label}: g_u = {g_j}, S = {S_j:.4f} e^2 a0^2, "
          f"gf = {gf_j:.4f}, A = {A_j:.3e} 1/s")
print("HARMONIC OSCILLATOR at the same omega")
print(f"f of first line = {f_oscillator:.4f}")
print(f"quantum decay rate = {A_oscillator:.4e} 1/s")
print(f"classical energy-loss rate = {classical_rate:.4e} 1/s")
print("success")
```

It prints:

```
CONSTANTS
e = 1.602176634e-19 C
m = 9.1093837e-31 kg
c = 299792458 m/s
h = 6.62607015e-34 J s
eps0 = 8.8541878e-12 F/m
a0 = 5.2917721e-11 m
e^2 a0^2 = 7.18825e-59 C^2 m^2
16 pi^3/(3 eps0 h) = 2.81867e+46 m s^-1 C^-2
2 pi e^2/(eps0 m c) = 6.67025e-05 m^2 s^-1
8 pi^2 m c/(3 h e^2) = 4.22573e+50 m^-1 C^-2
PRACTICAL UNITS: lam in angstrom, S in e^2 a0^2, A in 1/s
A g_u lam^3 / S = 2.02613e+18
A g_u lam^2 / gf = 6.67025e+15
gf lam / S = 303.756
S / (g_u lam^3 A) = 4.93553e-19
gf / (g_u lam^2 A) = 1.49919e-16
S / (lam gf) = 3.29212e-03
HYDROGEN 2p -> 1s
g_u = 6, g_l = 2
radial integral, closed form = 1.29027 a0
radial integral, diagonalization = 1.29028 a0
radial integral squared = 1.66479 a0^2
S = 3.32957 e^2 a0^2
S in SI = 2.3934e-58 C^2 m^2
transition energy = 1.63490e-18 J
omega = 1.55030e+16 rad/s
vacuum wavelength = 1215.023 angstrom
gf = 0.83239
f = 0.41620
A from S = 6.2683e+08 1/s
A from gf = 6.2683e+08 1/s
A by mode sum, upper m = -1: 6.2684e+08 1/s
A by mode sum, upper m = +0: 6.2684e+08 1/s
A by mode sum, upper m = +1: 6.2684e+08 1/s
lifetime = 1.5953 ns
FINE-STRUCTURE LEVELS, common wavelength
j = 1/2: g_u = 2, S = 1.1099 e^2 a0^2, gf = 0.2775, A = 6.268e+08 1/s
j = 3/2: g_u = 4, S = 2.2198 e^2 a0^2, gf = 0.5549, A = 6.268e+08 1/s
HARMONIC OSCILLATOR at the same omega
f of first line = 1.0000
quantum decay rate = 1.5061e+09 1/s
classical energy-loss rate = 1.5061e+09 1/s
success
```
